# Surface strain of a bent flexible substrate with a central neutral plane: test program

```python
"""Surface strain of a bent flexible substrate.

Result under test: a homogeneous sheet of thickness t, bent so that its
neutral plane has radius R, has surface strains +t/(2R) and -t/(2R).
Strain = change of length / original length, positive in tension.
A film of thickness h and modulus E_f on the convex face of a substrate
of modulus E_s shifts the neutral plane towards the film by
d = E_f h (t + h) / (2 (E_s t + E_f h)).
Lengths are in micrometres and moduli in GPa inside the program.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

thickness = 125.0
radius = 5000.0
strip_length = 10000.0
substrate_modulus = 4.0
film_modulus = 200.0
thin_film = 0.7e-3
thick_film = 1.0


def measured_strain(height, neutral_radius):
    """Strain from chord lengths between mapped material points."""
    s = np.linspace(0.0, strip_length, 20001)
    angle = s / neutral_radius
    x = (neutral_radius + height) * np.sin(angle)
    z = (neutral_radius + height) * np.cos(angle)
    bent_length = np.sum(np.hypot(np.diff(x), np.diff(z)))
    return bent_length / strip_length - 1.0


def balanced_neutral_height(film):
    """Neutral height above the concave face, from zero net force."""
    def net_force(neutral):
        def strain(y):
            return (y - neutral) / radius
        force = substrate_modulus * quad(strain, 0.0, thickness)[0]
        if film > 0.0:
            top = thickness + film
            force += film_modulus * quad(strain, thickness, top)[0]
        return force
    return brentq(net_force, 0.0, thickness + film, xtol=1e-12)


def shift_formula(film):
    numerator = film_modulus * film * (thickness + film)
    stiffness = substrate_modulus * thickness + film_modulus * film
    return numerator / (2.0 * stiffness)


# Chord sums have a relative length error of about 4e-10.
length_tol = 1e-8
half = thickness / 2.0
surface_strain = thickness / (2.0 * radius)
assert abs(measured_strain(0.0, radius)) < length_tol
assert abs(measured_strain(half, radius) - surface_strain) < length_tol
assert abs(measured_strain(-half, radius) + surface_strain) < length_tol

# The same numerical radius may refer to the inner or outer surface.
inner_strain = thickness / (2.0 * radius + thickness)
outer_strain = thickness / (2.0 * radius - thickness)
for sign in (1.0, -1.0):
    measured_inner = measured_strain(sign * half, radius + half)
    measured_outer = measured_strain(sign * half, radius - half)
    assert abs(measured_inner - sign * inner_strain) < length_tol
    assert abs(measured_outer - sign * outer_strain) < length_tol

# A neutral plane at the concave face would double the surface strain.
wrong_strain = thickness / radius
assert abs(measured_strain(thickness, radius) - wrong_strain) < length_tol

# Inverse question: neutral radius for a chosen surface strain.
target_strain = 0.01
target_radius = thickness / (2.0 * target_strain)
assert abs(measured_strain(half, target_radius) - target_strain) < length_tol

# Force balance: bare substrate, then substrate with each film.
bare_neutral = balanced_neutral_height(0.0)
assert abs(bare_neutral - half) < 1e-8
film_results = []
for film in (thin_film, thick_film):
    neutral = balanced_neutral_height(film)
    shift = shift_formula(film)
    assert abs(neutral - half - shift) < 1e-8
    film_strain = (half + film / 2.0 - shift) / radius
    film_height = thickness + film / 2.0 - neutral
    assert abs(measured_strain(film_height, radius) - film_strain) < length_tol
    film_results.append((shift, film_strain))
(thin_shift, thin_strain), (thick_shift, thick_strain) = film_results
thin_change = thin_strain / surface_strain - 1.0
thick_change = thick_strain / surface_strain - 1.0
assert abs(thin_change) < 1e-3
assert abs(thick_change) > 0.1

bend_angle = strip_length / radius
elongation = measured_strain(half, radius) * strip_length

print(f"Substrate thickness: {thickness:.1f} micrometres")
print(f"Bending radius: {radius / 1000:.3f} mm")
print(f"Neutral height from force balance: {bare_neutral:.4f} micrometres")
print(f"Surface strain, dimensionless: {surface_strain:.5f}")
print(f"Surface strain, convex face: {100 * surface_strain:+.4f} %")
print(f"Surface strain, concave face: {-100 * surface_strain:+.4f} %")
print(f"Measured convex strain: {100 * measured_strain(half, radius):+.4f} %")
print(f"Measured concave strain: {100 * measured_strain(-half, radius):+.4f} %")
print(f"Strip length: {strip_length / 1000:.3f} mm")
print(f"Bend angle of strip: {bend_angle:.4f} rad")
print(f"Elongation of convex face: {elongation:.3f} micrometres")
print(f"Strain magnitude, radius to inner face: {100 * inner_strain:.4f} %")
print(f"Strain magnitude, radius to outer face: {100 * outer_strain:.4f} %")
print(f"Wrong result using full thickness: {100 * wrong_strain:.4f} %")
print(f"Target surface strain: {100 * target_strain:.2f} %")
print(f"Neutral radius for target strain: {target_radius / 1000:.3f} mm")
print(f"Substrate modulus: {substrate_modulus:.1f} GPa")
print(f"Film modulus: {film_modulus:.1f} GPa")
print(f"Thin film thickness: {1000 * thin_film:.2f} nm")
print(f"Neutral-plane shift, thin film: {1000 * thin_shift:.3f} nm")
print(f"Mid-film strain, thin film: {100 * thin_strain:.4f} %")
print(f"Relative strain change, thin film: {100 * thin_change:.4f} %")
print(f"Thick film thickness: {thick_film:.2f} micrometres")
print(f"Neutral-plane shift, thick film: {thick_shift:.3f} micrometres")
print(f"Mid-film strain, thick film: {100 * thick_strain:.4f} %")
print(f"Relative strain change, thick film: {100 * thick_change:.2f} %")
print("tests ok")
```

Printed output:

```
Substrate thickness: 125.0 micrometres
Bending radius: 5.000 mm
Neutral height from force balance: 62.5000 micrometres
Surface strain, dimensionless: 0.01250
Surface strain, convex face: +1.2500 %
Surface strain, concave face: -1.2500 %
Measured convex strain: +1.2500 %
Measured concave strain: -1.2500 %
Strip length: 10.000 mm
Bend angle of strip: 2.0000 rad
Elongation of convex face: 125.000 micrometres
Strain magnitude, radius to inner face: 1.2346 %
Strain magnitude, radius to outer face: 1.2658 %
Wrong result using full thickness: 2.5000 %
Target surface strain: 1.00 %
Neutral radius for target strain: 6.250 mm
Substrate modulus: 4.0 GPa
Film modulus: 200.0 GPa
Thin film thickness: 0.70 nm
Neutral-plane shift, thin film: 17.495 nm
Mid-film strain, thin film: 1.2497 %
Relative strain change, thin film: -0.0274 %
Thick film thickness: 1.00 micrometres
Neutral-plane shift, thick film: 18.000 micrometres
Mid-film strain, thick film: 0.9000 %
Relative strain change, thick film: -28.00 %
tests ok
```
